# Ripple Pyrometry of Opaque Wafers: Emissivity and Temperature from Two Detectors: verification in Python

```python
"""Ripple pyrometry of an opaque wafer.
Result under test: with wafer signal W = eps*L(T) + rho*I(t) and lamp signal
V = g*I(t), the ripple ratio r = Re(W~/V~) gives rho = g*r, eps = 1 - rho,
L = (<W> - r<V>)/eps, and T follows by inverting Planck's law.
L: blackbody spectral radiance, I: incoming lamp radiance, g: lamp-channel gain,
eps: emissivity, rho: reflectivity, W~ and V~: windowed ripple phasors.
Radiances are in W/(m2 sr nm); other quantities are SI unless labelled.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

c2 = const.h * const.c / const.k
c1 = 2 * const.h * const.c**2 * 1e-9
sb = const.sigma

def planck(lam, T):
    return c1 / lam**5 / np.expm1(c2 / (lam * T))

def inverse_planck(lam, L):
    return c2 / (lam * np.log1p(c1 / (lam**5 * L)))

def planck_slope(lam, T):
    x = c2 / (lam * T)
    return planck(lam, T) * x / T / (-np.expm1(-x))

# Chosen operating point
lam, T0, ramp = 950e-9, 1300.0, 50.0
f_ripple, periods, samples = 120.0, 12, 600
window_time = periods / f_ripple
I0, m, gain, noise = 3.0, 0.05, 0.80, 1e-3
# Rough silicon and lamp properties
thick, n_si, alpha = 775e-6, 3.8, 1.5e4
k_si, density, heat_cap, T_lamp = 25.0, 2330.0, 950.0, 2500.0

# Planck's law and its inverse
total = quad(lambda u: planck(u * 1e-6, T0) * 1e3, 0.3, 1000,
             points=[1, 2, 5, 20, 100], limit=300)[0]
assert abs(total * np.pi / (sb * T0**4) - 1) < 1e-4
L0 = planck(lam, T0)
root = brentq(lambda T: planck(lam, T) - L0 * 0.7, 500, 2500)
assert abs(root - inverse_planck(lam, L0 * 0.7)) < 1e-6
fd = (planck(lam, T0 + 0.1) - planck(lam, T0 - 0.1)) / 0.2
assert abs(fd / planck_slope(lam, T0) - 1) < 1e-6

# Reflectivity of silicon; absorption found from dissipation inside it
n_complex = n_si + 1j * alpha * lam / (4 * np.pi)
rho = abs((n_complex - 1) / (n_complex + 1))**2
eps = 1 - rho
field2 = abs(2 / (n_complex + 1))**2
absorbed = quad(lambda z: alpha * n_si * field2 * np.exp(-alpha * z),
                0, thick)[0]
assert abs(absorbed - eps) < 3e-5
transmission = eps**2 * np.exp(-alpha * thick)

# Window and recovery algorithm
u = (np.arange(samples) + 0.5) / samples - 0.5
t = u * window_time
omega = 2 * np.pi * f_ripple
hann = (1 + np.cos(2 * np.pi * u)) / samples
flat = np.ones(samples) / samples

def phasor(signal, w=hann):
    return signal @ (2 * w * np.exp(-1j * omega * t))

def recover(wafer, lamp, g, w=hann, rho_error=0.0):
    r = (phasor(wafer, w) / phasor(lamp, w)).real + rho_error / g
    emitted = wafer @ w - r * (lamp @ w)
    emissivity = 1 - g * r
    L = emitted / emissivity
    return dict(r=r, rho=g * r, eps=emissivity, emitted=emitted, L=L,
                T=inverse_planck(lam, L))

def simulate(T, refl, rate=0.0, theta=0.0, phase=1.0):
    """Synthetic signals; theta is the wafer ripple relative to lamp phase."""
    carrier = np.exp(1j * (omega * t + phase))
    I = I0 * (1 + 0.02 * u + m * carrier.real
              + 0.004 * np.cos(2 * omega * t))
    T_t = T + rate * t + (theta * carrier).real
    return (1 - refl) * planck(lam, T_t) + refl * I, gain * I

# Leakage of a linear drift into the ripple phasor
leak_flat = 1 / (np.pi * periods)
leak_hann = leak_flat / (periods**2 - 1)
assert abs(abs(phasor(u, flat)) / leak_flat - 1) < 2e-3
assert abs(abs(phasor(u)) / leak_hann - 1) < 2e-3

# Gain calibration on a cold wafer of known reflectivity, then recovery
rho_ref = 0.60
ref_w, ref_v = simulate(300.0, rho_ref)
g = rho_ref / (phasor(ref_w) / phasor(ref_v)).real
assert abs(g / gain - 1) < 1e-8
for test_rho in (0.05, rho, 0.70):
    for test_T in (1000.0, 1300.0, 1500.0):
        out = recover(*simulate(test_T, test_rho), g)
        assert abs(out["T"] - test_T) < 1e-5
        assert abs(out["eps"] - (1 - test_rho)) < 1e-8
W, V = simulate(T0, rho, ramp)
res = recover(W, V, g)
assert abs(res["T"] - T0) < 0.05
T_no_subtract = inverse_planck(lam, (W @ hann) / eps)
T_black = inverse_planck(lam, res["emitted"])

# Window choice under the worst ripple phase
Ww, Vw = simulate(T0, rho, ramp, phase=np.pi / 2)
err_hann = recover(Ww, Vw, g)["T"] - T0
err_flat = recover(Ww, Vw, g, flat)["T"] - T0
slope = planck_slope(lam, T0)
d_flat = eps * slope * ramp * window_time * leak_flat / (m * I0)
candidates = [inverse_planck(lam, L0 + d * (L0 - I0) / (eps - d)) - T0
              for d in (d_flat, -d_flat)]
assert min(abs(err_flat / c - 1) for c in candidates) < 0.06
assert abs(err_hann) < 0.1 * abs(err_flat)

# Reflectivity error entering both subtraction and emissivity
Ws, Vs = simulate(T0, rho)
d = 1e-3
L_bad = recover(Ws, Vs, g, rho_error=d)["L"]
assert abs((L_bad - L0) / (d * (L0 - I0) / (eps - d)) - 1) < 1e-5
err_rho = inverse_planck(lam, L_bad) - T0
# Gain error: subtraction survives, emissivity does not
bad_gain = recover(Ws, Vs, 1.01 * g)
assert abs(bad_gain["emitted"] / (eps * L0) - 1) < 1e-8
assert abs(bad_gain["L"] / (eps * L0 / (1 - 1.01 * rho)) - 1) < 1e-8
err_gain = bad_gain["T"] - T0

# First-order noise law against random trials; at 900 K the scatter in L is
# too large for the law to be more than a rough guide
def noise_T(T):
    L = planck(lam, T)
    r = rho / gain
    sd_L = noise / eps * np.sqrt((1 + r**2) / samples) * np.sqrt(
        3 * (L - I0)**2 / (m * I0)**2 + 1.5)
    return sd_L / planck_slope(lam, T)

rng = np.random.default_rng(4)
noise_mc = {}
for T in (1300.0, 1000.0):
    a, b = simulate(T, rho)
    trial = recover(a + noise * rng.standard_normal((4000, samples)),
                    b + noise * rng.standard_normal((4000, samples)), g)
    noise_mc[T] = np.std(trial["T"])
    assert abs(noise_mc[T] / noise_T(T) - 1) < 0.06

# Heat balance and lamp ripple in total flux compared with the viewed band,
# for grey lamps that heat one face only
face_loss = eps * sb * T0**4
q_abs = 2 * face_loss + density * heat_cap * thick * ramp
x_lamp = c2 / (lam * T_lamp)
flux_ratio = 4 * (-np.expm1(-x_lamp)) / x_lamp
h = 1e-4
band_change = planck(lam, T_lamp * (1 + h)) / planck(lam, T_lamp * (1 - h)) - 1
flux_change = ((1 + h) / (1 - h))**4 - 1
assert abs(flux_change / band_change / flux_ratio - 1) < 1e-3
q_ripple = m * flux_ratio * q_abs
fill = q_abs / (eps * sb * T_lamp**4)
I_mean = fill * planck(lam, T_lamp)
L_bright = L0 + d * (L0 - I_mean) / (eps - d)
err_bright = inverse_planck(lam, L_bright) - T0

# Surface temperature ripple against a finite-volume heat equation, for flux
# absorbed at the surface and rippling in phase with the viewed lamp light
diffusivity = k_si / (density * heat_cap)
sigma = np.sqrt(1j * omega / diffusivity)
theta = q_ripple / (k_si * sigma * np.tanh(sigma * thick))
cells = 500
dx = thick / cells
band = np.zeros((3, cells), complex)
band[0, 1:] = band[2, :-1] = -k_si / dx
band[1] = 1j * omega * density * heat_cap * dx + 2 * k_si / dx
band[1, 0] -= k_si / dx
band[1, -1] -= k_si / dx
source = np.zeros(cells, complex)
source[0] = q_ripple
wave = solve_banded((1, 1), band, source)
theta_num = wave[0] + q_ripple * dx / (2 * k_si)
assert abs(theta_num / theta - 1) < 2e-3
err_wave = theta.real * (L0 / I0 - 1) / m
wave_run = recover(*simulate(T0, rho, theta=theta), g)["T"] - T0
assert abs(wave_run / err_wave - 1) < 0.03

# Front-to-back difference against time marching of the heat equation
q_in = q_abs - face_loss
front_back = thick * (q_in + face_loss) / (2 * k_si)
cells, dt = 80, 1e-3
dx = thick / cells
storage = density * heat_cap * dx / dt
band = np.zeros((3, cells))
band[0, 1:] = band[2, :-1] = -k_si / dx
band[1] = storage + 2 * k_si / dx
band[1, 0] -= k_si / dx
band[1, -1] -= k_si / dx
profile = np.zeros(cells)
for _ in range(200):
    rhs = storage * profile
    rhs[0] += q_in
    rhs[-1] -= face_loss
    profile = solve_banded((1, 1), band, rhs)
difference = (profile[0] - profile[-1]
              + (q_in + face_loss) * dx / (2 * k_si))
assert abs(difference / front_back - 1) < 0.01

# Chamber returns a fraction of wafer light unseen by the lamp detector;
# the gain g is the true one, calibrated without this return
unseen = 0.02
bounced, part = np.zeros(samples), Ws.copy()
for _ in range(30):
    bounced += part
    part = part * rho * unseen
return_run = recover(bounced, Vs, g)
assert abs(return_run["L"] / (eps * L0 / (eps - rho * unseen)) - 1) < 1e-7
err_return = return_run["T"] - T0

# Finite filter width
width = 20e-9
band_L = quad(lambda y: planck(lam + y * width, T0), -0.5, 0.5)[0]
err_band = inverse_planck(lam, band_L) - T0

def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("Wavelength", lam * 1e9, "nm", ".0f")
show("True wafer temperature at window centre", T0, "K", ".1f")
show("Temperature ramp", ramp, "K/s", ".0f")
show("Ripple frequency", f_ripple, "Hz", ".0f")
show("Ripple periods in window", periods, "", "d")
show("Samples in window", samples, "", "d")
show("Window length", window_time * 1e3, "ms", ".0f")
show("Ripple amplitude / mean lamp radiance", m, "", ".3f")
show("Incoming lamp radiance I", I0, "W/(m2 sr nm)")
show("Blackbody radiance L at true temperature", L0, "W/(m2 sr nm)")
show("Silicon refractive index (rough)", n_si, "", ".1f")
show("True reflectivity", rho)
show("Reference wafer reflectivity", rho_ref, "", ".2f")
show("Calibrated lamp-channel gain g", g)
show("Mean wafer signal", W @ hann, "W/(m2 sr nm)", ".5f")
show("Mean lamp signal", V @ hann, "W/(m2 sr nm)", ".5f")
show("Wafer ripple amplitude", abs(phasor(W)), "W/(m2 sr nm)", ".6f")
show("Lamp ripple amplitude", abs(phasor(V)), "W/(m2 sr nm)", ".6f")
show("Ripple ratio r", res["r"], "", ".5f")
show("Recovered reflectivity", res["rho"], "", ".5f")
show("Recovered emissivity", res["eps"], "", ".5f")
show("Reflected light subtracted", res["r"] * (V @ hann),
     "W/(m2 sr nm)", ".5f")
show("Emitted radiance left", res["emitted"], "W/(m2 sr nm)", ".5f")
show("Recovered blackbody radiance", res["L"], "W/(m2 sr nm)", ".5f")
show("Recovered temperature", res["T"], "K", ".3f")
show("Recovered temperature", res["T"] - const.zero_Celsius, "deg C", ".3f")
show("Reading without lamp subtraction, true emissivity", T_no_subtract, "K", ".1f")
show("Reading with subtraction, emissivity set to 1", T_black, "K", ".1f")
show("Planck slope (dL/dT)/L", 100 * slope / L0, "%/K", ".3f")
show("Worst-phase error, Hann window", err_hann, "K", ".4f")
show("Worst-phase error, flat window", err_flat, "K", ".3f")
show("Lag if reported at window end", ramp * window_time / 2, "K", ".2f")
show("Error for reflectivity +0.001 in both steps", err_rho, "K", ".3f")
show("Error for gain +1 percent", err_gain, "K", ".3f")
show("Noise per sample", noise, "W/(m2 sr nm)", ".4f")
for T in (1300.0, 1000.0, 900.0):
    show(f"Temperature noise by formula at {T:.0f} K", noise_T(T), "K", ".3f")
for T in noise_mc:
    show(f"Temperature noise in trials at {T:.0f} K", noise_mc[T], "K", ".3f")
show("Wafer thickness", thick * 1e6, "um", ".0f")
print(f"Rough Si k, density, heat capacity: {k_si:.0f} W/(m K), "
      f"{density:.0f} kg/m3, {heat_cap:.0f} J/(kg K)")
show("Rough lamp temperature", T_lamp, "K", ".0f")
show("Absorbed lamp flux from heat balance", q_abs / 1e4, "W/cm2", ".2f")
show("Flux ripple / band ripple", flux_ratio, "", ".3f")
show("Thermal diffusion length", np.sqrt(2 * diffusivity / omega) * 1e6, "um", ".1f")
show("Wafer surface ripple amplitude", abs(theta), "K", ".4f")
show("Wafer surface ripple phase", np.degrees(np.angle(theta)), "deg", ".1f")
show("Error from wafer surface ripple", wave_run, "K", ".3f")
show("Front-to-back temperature difference", front_back, "K", ".2f")
show("Direction-averaged lamp radiance", I_mean, "W/(m2 sr nm)", ".1f")
show("Error for reflectivity +0.001 in that field", err_bright, "K", ".2f")
show("Unseen returned fraction R", unseen, "", ".2f")
show("Error from unseen returned light", err_return, "K", ".3f")
show("Error from 20 nm filter width", err_band, "K", ".3f")
show("Rough cold-silicon absorption coefficient", alpha / 100, "1/cm", ".0f")
show("Residual wafer transmission", transmission, "", ".1e")
show("Ripple frequency for 12 periods in 1 ms", periods, "kHz", ".0f")
print("no test failed")
```

It prints:

```
Wavelength: 950 nm
True wafer temperature at window centre: 1300.0 K
Temperature ramp: 50 K/s
Ripple frequency: 120 Hz
Ripple periods in window: 12
Samples in window: 600
Window length: 100 ms
Ripple amplitude / mean lamp radiance: 0.050
Incoming lamp radiance I: 3.0000 W/(m2 sr nm)
Blackbody radiance L at true temperature: 1.3421 W/(m2 sr nm)
Silicon refractive index (rough): 3.8
True reflectivity: 0.3403
Reference wafer reflectivity: 0.60
Calibrated lamp-channel gain g: 0.8000
Mean wafer signal: 1.90625 W/(m2 sr nm)
Mean lamp signal: 2.40000 W/(m2 sr nm)
Wafer ripple amplitude: 0.051032 W/(m2 sr nm)
Lamp ripple amplitude: 0.119993 W/(m2 sr nm)
Ripple ratio r: 0.42530
Recovered reflectivity: 0.34024
Recovered emissivity: 0.65976
Reflected light subtracted: 1.02071 W/(m2 sr nm)
Emitted radiance left: 0.88554 W/(m2 sr nm)
Recovered blackbody radiance: 1.34221 W/(m2 sr nm)
Recovered temperature: 1300.012 K
Recovered temperature: 1026.862 deg C
Reading without lamp subtraction, true emissivity: 1391.6 K
Reading with subtraction, emissivity set to 1: 1255.2 K
Planck slope (dL/dT)/L: 0.896 %/K
Worst-phase error, Hann window: 0.0133 K
Worst-phase error, flat window: -1.467 K
Lag if reported at window end: 2.50 K
Error for reflectivity +0.001 in both steps: -0.209 K
Error for gain +1 percent: 0.577 K
Noise per sample: 0.0010 W/(m2 sr nm)
Temperature noise by formula at 1300 K: 0.107 K
Temperature noise by formula at 1000 K: 3.728 K
Temperature noise by formula at 900 K: 16.427 K
Temperature noise in trials at 1300 K: 0.105 K
Temperature noise in trials at 1000 K: 3.796 K
Wafer thickness: 775 um
Rough Si k, density, heat capacity: 25 W/(m K), 2330 kg/m3, 950 J/(kg K)
Rough lamp temperature: 2500 K
Absorbed lamp flux from heat balance: 29.95 W/cm2
Flux ripple / band ripple: 0.659
Thermal diffusion length: 173.1 um
Wafer surface ripple amplitude: 0.0483 K
Wafer surface ripple phase: -45.0 deg
Error from wafer surface ripple: -0.379 K
Front-to-back temperature difference: 4.64 K
Direction-averaged lamp radiance: 74.0 W/(m2 sr nm)
Error for reflectivity +0.001 in that field: -9.49 K
Unseen returned fraction R: 0.02
Error from unseen returned light: 1.158 K
Error from 20 nm filter width: 0.053 K
Rough cold-silicon absorption coefficient: 150 1/cm
Residual wafer transmission: 3.9e-06
Ripple frequency for 12 periods in 1 ms: 12 kHz
no test failed
```
